# Why fluorine-vacancy traps limit boron transient diffusion, and what exhaustion ends

Ion implantation leaves silicon with excess self-interstitials stored in defects. On annealing these defects dissolve, and the interstitials wander to the surface. On the way they pair with substitutional boron and make it mobile, so the boron profile spreads far more than it would in equilibrium. Suppose that fluorine has been implanted as well, and that it holds vacancies in clusters. An interstitial that meets such a cluster fills a vacancy and is lost. How much boron diffusion does this prevent, and what remains of the benefit once the vacancies are used up?

Capture by the clusters is taken here as a premise. Within the model below, exhaustion ends the shielding: if the source keeps a constant supersaturation until it is gone, the boron diffusion rate returns to its fluorine-free value while the source lasts. The diffusion already avoided stays avoided, and a further saving can follow later, because a source that the clusters have drained faster also runs out sooner.

## The model and what boron feels

Depth is $x$, with an ideal interstitial sink at the surface $x=0$ and no loss at the deep boundary $x=L$. Let $I(x,t)$ be the interstitial concentration in excess of its equilibrium value $I^*$, so $I(0,t)=0$ and $I'(L,t)=0$; a prime means $\partial/\partial x$. Damage at depth $x_s$ releases $N$ interstitials per area in total.

Dilute boron sits in a narrow marker at $x_m<x_s$. If boron-interstitial pairs are in local equilibrium, their excess concentration is proportional to $BI$. The pair flux is then $-D_B^*(BI/I^*)'$, where $D_B^*$ is the equilibrium boron diffusivity, and

$$\frac{\partial B}{\partial t}=D_B^*\,\frac{\partial^2}{\partial x^2}\left(\frac{BI}{I^*}\right).$$

Normalize $\int B\,dx=1$ and let $B$ vanish at the boundaries. Multiplying by $x$ and integrating by parts twice gives zero, so the mean depth stays at $x_m$. Multiplying by $x^2$ leaves $2D_B^*\int BI\,dx/I^*$. Where $I$ is linear across the marker, this integral is $I(x_m,t)$. Hence

$$\Delta\sigma^2=\frac{2D_B^*}{DI^*}\,\psi(x_m),\qquad \psi(x)=D\int_0^\infty I(x,t)\,dt,$$

with $D$ the interstitial diffusivity. The exposure $\psi(x_m)$ is what the clusters can reduce.

## First contribution: the source alone

Let $C(x)$ be the final density of captured interstitials. Integrate the interstitial balance over the whole anneal. No free excess exists at the start or remains at the end, so

$$\psi''=C(x)-N\delta(x-x_s),\qquad \psi(0)=0,\quad \psi'(L)=0.$$

Without traps, $\psi'=N$ above the source (at $x<x_s$), and $\psi(x_m)=Nx_m$.

The example uses round, roughly typical parameters for silicon at 800 °C: $D=10^{-7}$ cm²/s, $I^*=10^{10}$ cm⁻³, $D_B^*=4\times10^{-17}$ cm²/s, $N=10^{13}$ cm⁻², $x_m=80$ nm and $x_s=200$ nm. Then $DI^*=10^3$ cm⁻¹s⁻¹ and

$$\Delta\sigma^2=\frac{2(4\times10^{-17})(10^{13})(8\times10^{-6})}{10^3}\ \text{cm}^2=640\ \text{nm}^2 .$$

An initial standard deviation of 5 nm becomes $\sqrt{25+640}=25.8$ nm.

## Second contribution: where a capture happens

Integrating $\psi''$ from $x$ to $L$ gives, for $x<x_s$,

$$\psi'(x)=N-\int_x^L C(x')\,dx'.$$

Integrate again from $0$ to $x_m$. After exchanging the order of integration, each $x'$ is counted over the interval from $0$ to the smaller of $x_m$ and $x'$:

$$\psi(x_m)=Nx_m-\int_0^L\min(x_m,x')\,C(x')\,dx'.$$

The weight $\min(x_m,x')$ is the exposure that one interstitial starting at $x'$ would still have given the boron. A capture deeper than the boron therefore counts fully, even behind the source, because in this model that interstitial would have had to return past the boron to reach the surface. A capture between surface and boron counts by the fraction $x'/x_m$. An exhausted band from 10 to 70 nm, of mean depth 40 nm, saves half as much as an equal capacity placed deeper than the 80 nm marker.

## Third contribution: finite capacity

Let clusters of density $n_c$ occupy $a<x<b$, between boron and source, each with two vacancies. The capacity is $Q=2n_c(b-a)$. Around an absorbing sphere of radius $r$ the steady profile is $I(1-r/\rho)$ at distance $\rho$. The inflow is $4\pi\rho^2D\,(Ir/\rho^2)=kI$, with $k=4\pi rD$. Assume the same $k$ for clusters with two vacancies (density $c_2$) and with one ($c_1$), and no re-emission:

$$\dot c_2=-kIc_2,\qquad \dot c_1=kI(c_2-c_1).$$

With $y=k\int I\,dt$ as the clock, $dc_2/dy=-c_2$ gives $c_2=n_ce^{-y}$. Then $d(c_1e^y)/dy=n_c$ gives $c_1=n_cye^{-y}$. Subtracting the remaining vacancies $2c_2+c_1$ from $2n_c$ yields the captured density

$$C=n_c\,g(y),\qquad g(y)=2-(2+y)e^{-y}.$$

At the end of the anneal $y=4\pi r\psi$, and therefore

$$\psi''=n_c\,g(4\pi r\psi)-N\delta(x-x_s),$$

with the cluster term present only in the band. Neither $D$ nor the release history appears. A slow source and a sudden burst of equal dose at $x_s$ give the same final exposure.

Let $M=\psi'(0)$ be the dose that escapes to the surface. There are no captures shallower than $a$, so $\psi(x_m)=Mx_m$. Interstitial balance gives $M=N-\int C\,dx\ge N-Q$. Two limits follow.

**Far below capacity.** If $4\pi r\psi\ll1$ throughout the band, expanding $g$ gives $g\simeq y$, so there $\psi''=\psi/\lambda^2$ with $\lambda=(4\pi rn_c)^{-1/2}$. Matching $\psi=Ma$ and $\psi'=M$ at $a$,

$$\psi=M\left[a\cosh\frac{x-a}{\lambda}+\lambda\sinh\frac{x-a}{\lambda}\right].$$

The slope at $b$ must equal $N$, since nothing is captured between $b$ and $x_s$. With $w=b-a$,

$$\frac MN=\frac{1}{\cosh(w/\lambda)+(a/\lambda)\sinh(w/\lambda)}.$$

**Exhausted.** If $4\pi r\psi\gg1$ throughout the band, $g=2$ and $M=N-Q$. The saved exposure is $Qx_m$, independent of $N$, while the relative saving is $Q/N$.

Take $n_c=5\times10^{17}$ cm⁻³, $r=0.5$ nm and a band from 120 to 180 nm. Then $Q=2(5\times10^{17})(6\times10^{-6})=6\times10^{12}$ cm⁻², $\lambda=17.8$ nm, and the small-dose escape is 0.9%. For larger doses the exposure equation is integrated numerically from the surface to $b$, and $M$ is adjusted until the slope there equals $N$:

| $N$ (cm⁻²) | $M/N$ | $\max(0,1-Q/N)$ |
|---|---:|---:|
| $2\times10^{12}$ | 0.011 | 0 |
| $6\times10^{12}$ | 0.053 | 0 |
| $1\times10^{13}$ | 0.400 | 0.400 |
| $4\times10^{13}$ | 0.850 | 0.850 |

At $N=Q$, 5.3% of the interstitials escape and an equal number of vacancies remains unused. At $4\times10^{13}$ cm⁻² the same clusters lower the boron exposure by just 15%.

For $N=10^{13}$ cm⁻², $\Delta\sigma^2$ falls from 640 to $0.4\times640=256$ nm², and the final standard deviation is $\sqrt{25+256}=16.8$ nm. During filling $I$ is not linear inside the band, which the boron tail may reach. Solving the boron equation numerically with the full $I(x,t)$ still gives 256 nm².

## Fourth contribution: timing

The final exposure does not depend on how the source releases its dose, but the course of the anneal does. Let the defects pin $I(x_s)=I_s$ until they are gone, with $I_s=500I^*=5\times10^{12}$ cm⁻³. Diffusion over the source depth takes about $x_s^2/(2D)=2$ ms, so over seconds the profile is quasi-steady and free storage can be dropped.

Up to time $t$ the accumulated exposure $\psi_t$ then obeys $\psi_t''=C_t$ between surface and source, with $\psi_t(x_s)=DI_st$. Let $m$ be its slope at the surface. Integrating twice gives

$$DI_st=mx_s+\int_a^b(x_s-x)\,C_t(x)\,dx .$$

After exhaustion the integral is $Q(x_s-\bar x)$, where $\bar x=(a+b)/2$. Solving for $m$ and using $\psi_t(x_m)=mx_m$,

$$\psi_t(x_m)=\frac{x_m}{x_s}DI_s(t-\tau),\qquad \tau=\frac{Q(x_s-\bar x)}{DI_s}.$$

The slope in time is the same as without fluorine; what remains is a lag. Here $DI_s=5\times10^5$ cm⁻¹s⁻¹ and $\tau=(6\times10^{12})(5\times10^{-6})/(5\times10^5)=60$ s.

An implicit time integration on a 2 nm grid gives the approach to that state:

| Time (s) | Marker diffusion rate, with F / without F |
|---:|---:|
| 1 | 0.05 |
| 20 | 0.08 |
| 60 | 0.39 |
| 80 | 0.85 |
| 100 | 0.99 |

Protection fades gradually, although the lag reached once the clusters are exhausted does not depend on the capture radius.

The clusters also drain the source faster. Applying the weighted balance at $x_s$ and setting $\psi(x_s)=DI_st_{\rm end}$ gives the source lifetime with an exhausted front band:

$$t_{\rm end}=\frac{Nx_s-Q\bar x}{DI_s}=\frac{2\times10^8-9\times10^7}{5\times10^5}\ \text{s}=220\ \text{s}.$$

Without fluorine it is $Nx_s/(DI_s)=400$ s. The total saving is worth 240 s of untreated exposure: 60 s from the lag and 180 s from the earlier death of the source. If the anneal is stopped after exhaustion but before 220 s, only the 60 s part has been gained.

An equal band behind the source, at 220–280 nm, separates the two parts. With $I$ fixed at both $0$ and $x_s$, the marker sees no reduction in rate while the source lives. The source lasts $(N-Q)x_s/(DI_s)=160$ s, and the final exposure is again 40% of the untreated value.

## Weighing what was left out

These estimates use the 220 s source life.

- **Carbon behind the source.** Suppose carbon of density $c$ captures irreversibly, one interstitial per atom, behind a sharp front at distance $\ell$. Then $c\dot\ell=DI_s/\ell$, so it takes up $c\ell=\sqrt{2DI_stc}$. For $c=10^{15}$ cm⁻³ this is $4.7\times10^{11}$ cm⁻², about 12% of the escaping dose $M=4\times10^{12}$ cm⁻².
- **Imperfect surface.** A recombination length $\ell_s$ changes the boundary condition to $\psi(0)=\ell_sM$. For $\ell_s=10$ nm and exhausted traps, the marker exposure rises by the factor $90/80=1.125$.
- **Boron itself.** A marker dose of $5\times10^{11}$ cm⁻² could hold at most 5% of $N$ at one interstitial per atom. That is 12.5% of $M$, and captures at the marker depth count almost fully, so the exposure with fluorine could fall by up to about 12%. With a rough intrinsic density $n_i=2\times10^{18}$ cm⁻³, charge neutrality and $pn=n_i^2$ give a hole ratio $p/n_i\approx1.1$ at the initial peak. If neutral pairs carry the boron, their concentration there rises by about 10%, and the early growth of the marker variance by about 7%.
- **Smaller terms.** Free interstitials stored in a deep substrate amount to $I_s\sqrt{4Dt/\pi}=2.6\times10^{10}$ cm⁻². Equilibrium interstitials arriving from the surface use less than $DI^*t/a=1.8\times10^{10}$ cm⁻² of capacity. Equilibrium boron diffusion adds $2D_B^*t=1.8$ nm² to the variance.

The model also assumes that the clusters do not dissolve thermally during the anneal. With an assumed attempt rate of $10^{13}$ s⁻¹, a cluster whose mean thermal life is 220 s has a barrier $kT\ln(10^{13}\times220)\approx3.3$ eV. The clusters need a higher barrier than this if most are to last 220 s. A slightly lower one can suffice for trapping, since the vacancies have to last only until they are filled.

The example resembles residual end-of-range damage in silicon annealed for minutes near 800 °C. There the supersaturation generally falls as the defects coarsen, rather than staying constant until they are gone. The times found above then change, and after exhaustion the boron diffusion rate can stay below its fluorine-free value, because a source that the clusters have drained is weaker. For the same dose released at $x_s$, the final exposure is unchanged. The separate values of $D$ and $I^*$ are uncertain, and the added boron variance scales as $1/(DI^*)$; the escaping fraction $M/N$ contains neither. Real substrates may break the low-carbon assumption: at $10^{16}$ cm⁻³ and fixed time the carbon estimate grows by $\sqrt{10}$. An uptake this large also shortens the source life, to roughly 170 s, so the carbon behind the source takes about $1.3\times10^{12}$ cm⁻², close to a third of $M$. The capacity $Q$ is also an input here, whereas in a real process it depends on how many vacancies the fluorine retains. Direct fluorine-boron bonding and boron-interstitial clustering are outside the model and could change the result at higher concentrations.
